# Trimethylaluminium exposure for 99 percent surface coverage at 473 K: test program

```python
"""Exposure needed for self-limiting adsorption of trimethylaluminium.

Result under test:
    X = (N / s0) * sqrt(2 pi m k T) * ln(1 / (1 - theta))
X: exposure, the time integral of pressure (Pa s)
N: adsorption sites per area (1/m^2), one molecule per site
s0: sticking probability on an empty site; filled sites reject molecules
m: mass of one Al(CH3)3 molecule (kg); T: gas temperature (K)
theta: filled fraction of the sites, starting from zero
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp

# Inputs
temperature = 473.0
site_density = 4.0 / const.nano**2
s0 = 0.01
target = 0.99
weight_al, weight_c, weight_h = 26.982, 12.011, 1.008
molecular_weight = weight_al + 3 * weight_c + 9 * weight_h
mass = molecular_weight * const.atomic_mass
kT = const.k * temperature

# Derived formulas
momentum_factor = np.sqrt(2 * np.pi * mass * kT)
flux_per_pa = 1 / momentum_factor


def exposure_for(theta):
    return site_density / s0 * momentum_factor * np.log(1 / (1 - theta))


exposure = exposure_for(target)

# Impact rate at 1 Pa from the Maxwell distribution of normal velocity
velocity_width = np.sqrt(kT / mass)


def flux_integrand(u):
    # u is the normal velocity in units of velocity_width
    return u * np.exp(-u**2 / 2) / np.sqrt(2 * np.pi)


number_density_1pa = 1.0 / kT
flux_quad = number_density_1pa * velocity_width * quad(
    flux_integrand, 0, 12, epsabs=1e-13, epsrel=1e-12)[0]
assert abs(flux_quad / flux_per_pa - 1) < 1e-9


# Numerical site balance for any pressure history
def site_balance(pressure):
    def rate(t, y):
        return [s0 * (1 - y[0]) * pressure(t) * flux_quad / site_density]
    return rate


def reached(t, y):
    return y[0] - target


reached.terminal = True
steady_pressure = 1.0
steady = solve_ivp(site_balance(lambda t: steady_pressure), (0, 10), [0.0],
                   events=reached, rtol=1e-10, atol=1e-12, max_step=0.005)
steady_time = steady.t_events[0][0]
assert abs(steady_time * steady_pressure / exposure - 1) < 1e-6

# Smooth pulse with the same total exposure
tau = 0.05


def pulse(t):
    return exposure / tau * (t / tau) * np.exp(-t / tau)


pulsed = solve_ivp(site_balance(pulse), (0, 40 * tau), [0.0],
                   rtol=1e-10, atol=1e-12, max_step=0.01)
pulse_coverage = pulsed.y[0, -1]
assert abs(pulse_coverage - target) < 1e-7

# Random impacts on explicit sites, without any rate equation
rng = np.random.default_rng(12345)
n_sites = 200_000
impacts_per_site = exposure * flux_quad / site_density
half_impacts = int(round(n_sites * impacts_per_site / 2))
occupied = np.zeros(n_sites, dtype=bool)
simulated = []
for expected in (0.90, target):
    remaining = half_impacts
    while remaining > 0:
        batch = min(remaining, 1_000_000)
        hit_site = rng.integers(0, n_sites, size=batch)
        sticks_if_empty = rng.random(batch) < s0
        occupied[hit_site[sticks_if_empty]] = True
        remaining -= batch
    coverage = occupied.mean()
    sigma = np.sqrt(expected * (1 - expected) / n_sites)
    assert abs(coverage - expected) < 5 * sigma
    simulated.append((coverage, sigma))

# Comparison values
constant_sticking = site_density * target * momentum_factor / s0
exposure_999 = exposure_for(0.999)
langmuir = 1e-6 * const.torr

print(f"Temperature: {temperature:.0f} K")
print(f"Site density: {site_density:.3e} 1/m^2")
print(f"Initial sticking probability: {s0:.2f}")
print(f"Target coverage: {target:.2f}")
print(f"Atomic weights Al, C, H: {weight_al}, {weight_c}, {weight_h}")
print(f"Molecular weight of Al(CH3)3: {molecular_weight:.3f}")
print(f"Molecular mass m: {mass:.4e} kg")
print(f"Thermal energy kT: {kT:.4e} J")
print(f"sqrt(2 pi m k T): {momentum_factor:.4e} kg m/s")
print(f"Impact rate at 1 Pa, formula: {flux_per_pa:.4e} 1/(m^2 s)")
print(f"Impact rate at 1 Pa, quadrature: {flux_quad:.4e} 1/(m^2 s)")
print(f"ln(1/(1-theta)): {np.log(1 / (1 - target)):.4f}")
print(f"Exposure for 99 percent: {exposure:.4f} Pa s")
print(f"Same exposure in langmuir: {exposure / langmuir:.0f} L")
print(f"Impacts per site: {impacts_per_site:.1f}")
print(f"Mean sticking over the fill: {target / impacts_per_site:.5f}")
print(f"Time at steady 1 Pa, integrated: {steady_time:.4f} s")
print(f"Pulse time constant: {tau:.2f} s")
print(f"Pulse peak pressure: {pulse(tau):.3f} Pa")
print(f"Coverage after smooth pulse: {pulse_coverage:.6f}")
print(f"Simulated sites: {n_sites}")
print(f"Simulated coverage, half exposure: {simulated[0][0]:.4f}")
print(f"  expected standard deviation: {simulated[0][1]:.4f}")
print(f"Simulated coverage, full exposure: {simulated[1][0]:.4f}")
print(f"  expected standard deviation: {simulated[1][1]:.4f}")
print(f"Constant-sticking estimate: {constant_sticking:.4f} Pa s")
print(f"True exposure / that estimate: {exposure / constant_sticking:.2f}")
print(f"Exposure for 90 percent: {exposure_for(0.90):.4f} Pa s")
print(f"Exposure for 99.9 percent: {exposure_999:.4f} Pa s")
print(f"Ratio 99.9 to 99 percent: {exposure_999 / exposure:.3f}")
print("OK")
```

Output:

```
Temperature: 473 K
Site density: 4.000e+18 1/m^2
Initial sticking probability: 0.01
Target coverage: 0.99
Atomic weights Al, C, H: 26.982, 12.011, 1.008
Molecular weight of Al(CH3)3: 72.087
Molecular mass m: 1.1970e-25 kg
Thermal energy kT: 6.5305e-21 J
sqrt(2 pi m k T): 7.0083e-23 kg m/s
Impact rate at 1 Pa, formula: 1.4269e+22 1/(m^2 s)
Impact rate at 1 Pa, quadrature: 1.4269e+22 1/(m^2 s)
ln(1/(1-theta)): 4.6052
Exposure for 99 percent: 0.1291 Pa s
Same exposure in langmuir: 968 L
Impacts per site: 460.5
Mean sticking over the fill: 0.00215
Time at steady 1 Pa, integrated: 0.1291 s
Pulse time constant: 0.05 s
Pulse peak pressure: 0.950 Pa
Coverage after smooth pulse: 0.990000
Simulated sites: 200000
Simulated coverage, half exposure: 0.8995
  expected standard deviation: 0.0007
Simulated coverage, full exposure: 0.9901
  expected standard deviation: 0.0002
Constant-sticking estimate: 0.0278 Pa s
True exposure / that estimate: 4.65
Exposure for 90 percent: 0.0645 Pa s
Exposure for 99.9 percent: 0.1936 Pa s
Ratio 99.9 to 99 percent: 1.500
OK
```
